# Downbeam recoil displacement and the 45-degree sign change of ripple smoothing: a numerical check

```python
# Result under test: recoils pushed downbeam by an ion beam at angle theta from
# the mean surface normal give h_t = S_x h_xx + S_y h_yy, with
#   S_x = S0 cos(2 theta)   (x: downbeam direction projected on the surface)
#   S_y = S0 cos(theta)^2   (y: across the beam),   S0 = Omega J N d.
# J: ion flux normal to the beam, Omega: atomic volume, N: atoms moved per ion,
# d: mean displacement along the beam, h: surface height.
# Independent road: atoms are taken from a rippled surface at the local arrival
# rate, set down after a finite tangential jump, and the height change is
# projected on the ripple. No continuity equation enters that calculation.
# Units: nm and s; angles in radians inside the program, degrees when printed.
import numpy as np
from scipy.optimize import brentq, minimize_scalar

ion_flux = 1.0           # nm^-2 s^-1
atomic_volume = 0.02     # nm^3
atoms_moved = 100.0      # per ion
displacement = 0.5       # nm
capillary_B = 10.0       # nm^4/s
S0 = atomic_volume * ion_flux * atoms_moved * displacement  # nm^2/s

phase = 2 * np.pi * np.arange(256) / 256


def ripple_growth(k, theta, azimuth=0.0, jump=1e-3, beta=0.0,
                  steepness=1e-3, frozen=""):
    """Growth rate of h = A cos(k.r), by moving atoms explicitly.

    N*d is held fixed while the jump length varies. The displacement may
    carry the factor 1 - beta sin(phi)^2, phi being the local incidence.
    frozen = "arrival" or "jump" keeps that quantity at its flat value.
    """
    kx, ky = k * np.cos(azimuth), k * np.sin(azimuth)
    amplitude = steepness / k
    slope_x = -amplitude * kx * np.sin(phase)
    slope_y = -amplitude * ky * np.sin(phase)
    root_g = np.sqrt(1 + slope_x**2 + slope_y**2)
    normal = np.array([-slope_x, -slope_y, np.ones_like(phase)]) / root_g
    beam = np.array([np.sin(theta), 0.0, -np.cos(theta)])
    cos_local = -(beam @ normal)
    assert np.all(cos_local > 0), "part of the surface is in shadow"
    tangent = beam[:, None] + cos_local * normal
    factor = 1 - beta * (1 - cos_local**2)
    shift_x = jump * factor * tangent[0]
    shift_y = jump * factor * tangent[1]
    arrival = root_g * cos_local          # per plan area
    if frozen == "arrival":
        arrival = np.full_like(phase, np.cos(theta))
    if frozen == "jump":
        shift_x = np.full_like(phase, jump * np.sin(theta))
        shift_y = np.zeros_like(phase)
    volume_rate = S0 / jump * arrival
    landed = np.cos(phase + kx * shift_x + ky * shift_y)
    return 2 * np.mean(volume_rate * (landed - np.cos(phase))) / amplitude


def coefficients(theta, beta=0.0):
    s, c = np.sin(theta), np.cos(theta)
    factor = 1 - beta * s**2
    along = S0 * (factor * np.cos(2 * theta) - 2 * beta * s**2 * c**2)
    across = S0 * factor * c**2
    return along, across


# Both coefficients, for all ripple directions, constant or varying N*d.
# Remaining errors are of order (k*jump)^2 and steepness^2, about 1e-6.
largest_error = 0.0
for beta in (0.0, 0.3):
    for theta in np.radians([0, 10, 25, 40, 45, 55, 65, 80]):
        along, across = coefficients(theta, beta)
        for azimuth in np.radians([0, 20, 50, 90]):
            expected = -(along * np.cos(azimuth)**2
                         + across * np.sin(azimuth)**2)
            measured = ripple_growth(1.0, theta, azimuth, beta=beta)
            largest_error = max(largest_error, abs(measured - expected))
assert largest_error < 2e-5 * S0

# The two competing causes, each with the other switched off.
for theta in np.radians([20, 45, 60, 75]):
    focus = -ripple_growth(1.0, theta, frozen="jump")
    shorten = -ripple_growth(1.0, theta, frozen="arrival")
    assert abs(focus + S0 * np.sin(theta)**2) < 2e-5 * S0
    assert abs(shorten - S0 * np.cos(theta)**2) < 2e-5 * S0

# Steep one-dimensional profile: h_t = S0 cos(2 phi) h_xx / (1 + h_x^2).
steep = 0.5
for theta in np.radians([20, 35, 50]):
    slope = -steep * np.sin(phase)
    curvature = -steep * np.cos(phase)
    local = theta - np.arctan(slope)
    height_rate = S0 * np.cos(2 * local) * curvature / (1 + slope**2)
    projected = 2 * np.mean(np.cos(phase) * height_rate) / steep
    moved = ripple_growth(1.0, theta, steepness=steep)
    assert abs(moved - projected) < 2e-5 * S0


def measured_threshold(k, jump, beta=0.0):
    return brentq(lambda t: ripple_growth(k, t, jump=jump, beta=beta),
                  np.radians(30), np.radians(60))


# Sign change: short jump, finite jump, and angle-dependent displacement.
threshold = np.degrees(measured_threshold(1.0, 1e-3))
assert abs(threshold - 45) < 1e-3


def finite_jump_condition(theta, k):
    u = k * displacement * np.sin(theta)
    return np.tan(u) / u - 1 / np.tan(theta)**2


short_wave = 10.0
k_short = 2 * np.pi / short_wave
finite_measured = np.degrees(measured_threshold(k_short, displacement))
finite_formula = np.degrees(brentq(finite_jump_condition, np.radians(30),
                                   np.radians(60), args=(k_short,)))
assert abs(finite_measured - finite_formula) < 1e-3

# Finite-jump growth rate itself, away from its zero.
for theta in np.radians([30, 60, 75]):
    u = k_short * displacement * np.sin(theta)
    rate = S0 / displacement * (
        k_short * np.sin(theta) * np.sin(u)
        - k_short**2 * displacement * np.cos(theta)**2 * np.cos(u))
    moved = ripple_growth(k_short, theta, jump=displacement)
    assert abs(moved - rate) < 2e-5 * S0 * k_short**2

beta_example = 0.3
varying_measured = np.degrees(measured_threshold(1.0, 1e-3, beta_example))
half = beta_example / 2
cos_double = ((-(1 - half) + np.sqrt((1 - half)**2 + 4 * beta_example * half))
              / (2 * beta_example))
varying_formula = np.degrees(np.arccos(cos_double) / 2)
assert abs(varying_measured - varying_formula) < 1e-3

# Ripple selected at 60 degrees when capillary relaxation is added.
theta_high, theta_low = np.radians(60), np.radians(30)
S_high = coefficients(theta_high)[0]
k_best = np.sqrt(-S_high / (2 * capillary_B))
rate_best = S_high**2 / (4 * capillary_B)


def total_growth(k, theta, azimuth=0.0):
    return (ripple_growth(k, theta, azimuth, jump=displacement)
            - capillary_B * k**4)


search = minimize_scalar(lambda k: -total_growth(k, theta_high),
                         bounds=(0.02, 0.5), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x / k_best - 1) < 5e-3
assert abs(-search.fun / rate_best - 1) < 5e-3
azimuths = np.radians(np.arange(0, 91, 10))
scan = np.array([[total_growth(k, theta_high, a)
                  for k in np.linspace(0.02, 0.3, 57)] for a in azimuths])
best_direction = np.unravel_index(np.argmax(scan), scan.shape)[0]
assert best_direction == 0

rate_low = -coefficients(theta_low)[0] * k_best**2 - capillary_B * k_best**4
rate_low_moved = total_growth(k_best, theta_low)
assert abs(rate_low_moved / rate_low - 1) < 1e-2


def clean(value, digits=4):
    return round(float(value), digits) + 0.0


print(f"ion flux J = {ion_flux:.2f} nm^-2 s^-1")
print(f"atomic volume Omega = {atomic_volume:.3f} nm^3")
print(f"atoms moved per ion N = {atoms_moved:.0f}")
print(f"mean displacement d = {displacement:.2f} nm")
print(f"capillary coefficient B = {capillary_B:.1f} nm^4/s")
print(f"S0 = Omega J N d = {S0:.4f} nm^2/s")
print("current and coefficients in nm^2/s; 'moved' = explicit atom moving")
for degrees in (0, 30, 45, 60, 75):
    theta = np.radians(degrees)
    along, across = coefficients(theta)
    moved_x = -ripple_growth(1.0, theta)
    moved_y = -ripple_growth(1.0, theta, np.pi / 2)
    print(f"theta {degrees:2d} deg: current {S0*np.sin(2*theta)/2:.4f}, "
          f"S_x {clean(along):.4f} (moved {clean(moved_x):.4f}), "
          f"S_y {clean(across):.4f} (moved {clean(moved_y):.4f})")
print(f"largest coefficient error in all tests = {largest_error:.1e} nm^2/s")
part_focus = -ripple_growth(1.0, theta_high, frozen="jump")
part_shorten = -ripple_growth(1.0, theta_high, frozen="arrival")
print(f"60 deg, arrival-rate part of S_x = {part_focus:.4f} nm^2/s")
print(f"60 deg, displacement part of S_x = {part_shorten:.4f} nm^2/s")
print(f"threshold, short jump, atoms moved = {threshold:.3f} deg")
print(f"finite-jump test wavelength = {short_wave:.1f} nm")
print(f"threshold there, atoms moved = {finite_measured:.3f} deg")
print(f"threshold there, formula = {finite_formula:.3f} deg")
print(f"angle-dependence parameter beta = {beta_example:.2f}")
print(f"threshold with beta, atoms moved = {varying_measured:.3f} deg")
print(f"threshold with beta, formula = {varying_formula:.3f} deg")
print(f"60 deg, fastest wave number, formula = {k_best:.4f} nm^-1")
print(f"60 deg, wavelength, formula = {2*np.pi/k_best:.2f} nm")
print(f"60 deg, wavelength, atoms moved = {2*np.pi/search.x:.2f} nm")
print(f"60 deg, growth rate, formula = {rate_best:.6f} s^-1")
print(f"60 deg, growth rate, atoms moved = {-search.fun:.6f} s^-1")
print(f"60 deg, e-folding time, formula = {1/rate_best:.1f} s")
print(f"60 deg, fastest ripple wave vector at "
      f"{np.degrees(azimuths[best_direction]):.0f} deg from x")
print(f"30 deg, same ripple, rate, formula = {rate_low:.6f} s^-1")
print(f"30 deg, same ripple, rate, atoms moved = {rate_low_moved:.6f} s^-1")
print(f"30 deg, same ripple, decay time, formula = {-1/rate_low:.1f} s")
print("checks complete")
```

Printed output:

```
ion flux J = 1.00 nm^-2 s^-1
atomic volume Omega = 0.020 nm^3
atoms moved per ion N = 100
mean displacement d = 0.50 nm
capillary coefficient B = 10.0 nm^4/s
S0 = Omega J N d = 1.0000 nm^2/s
current and coefficients in nm^2/s; 'moved' = explicit atom moving
theta  0 deg: current 0.0000, S_x 1.0000 (moved 1.0000), S_y 1.0000 (moved 1.0000)
theta 30 deg: current 0.4330, S_x 0.5000 (moved 0.5000), S_y 0.7500 (moved 0.7500)
theta 45 deg: current 0.5000, S_x 0.0000 (moved 0.0000), S_y 0.5000 (moved 0.5000)
theta 60 deg: current 0.4330, S_x -0.5000 (moved -0.5000), S_y 0.2500 (moved 0.2500)
theta 75 deg: current 0.2500, S_x -0.8660 (moved -0.8660), S_y 0.0670 (moved 0.0670)
largest coefficient error in all tests = 9.8e-07 nm^2/s
60 deg, arrival-rate part of S_x = -0.7500 nm^2/s
60 deg, displacement part of S_x = 0.2500 nm^2/s
threshold, short jump, atoms moved = 45.000 deg
finite-jump test wavelength = 10.0 nm
threshold there, atoms moved = 44.764 deg
threshold there, formula = 44.764 deg
angle-dependence parameter beta = 0.30
threshold with beta, atoms moved = 40.203 deg
threshold with beta, formula = 40.203 deg
60 deg, fastest wave number, formula = 0.1581 nm^-1
60 deg, wavelength, formula = 39.74 nm
60 deg, wavelength, atoms moved = 39.74 nm
60 deg, growth rate, formula = 0.006250 s^-1
60 deg, growth rate, atoms moved = 0.006250 s^-1
60 deg, e-folding time, formula = 160.0 s
60 deg, fastest ripple wave vector at 0 deg from x
30 deg, same ripple, rate, formula = -0.018750 s^-1
30 deg, same ripple, rate, atoms moved = -0.018737 s^-1
30 deg, same ripple, decay time, formula = 53.3 s
checks complete
```
